**Depth removed per coulomb in anodic profiling of GaAs**

The program tests the relation d = (Q/A) a³/(4ze), where d is the mean removed depth, Q the charge, A the etched area, a the lattice constant, e the elementary charge and z the number of charges per formula unit. It solves the reaction balances as linear systems and asserts z = 6 for As(III) products in acid and alkali, and z = 8 for As(V). It counts Ga and As atoms in crystal blocks cut along (100) and (111) and asserts that both counts reproduce the formula. It also asserts agreement with the route through mass density, within the rounding of the inputs. The output gives 0.470 µm for 1 C/cm² with z = 6, and 0.352 µm with z = 8. For the depletion width W, the program integrates Poisson's equation with mobile electrons and asserts agreement of both W and the surface field with the closed formulas. Holes are left out, which at the 2.0 V bending of the example requires that they don't accumulate at the surface. Under this condition W is 168 nm, and the capacitance probes a depth of 638 nm after 1 C/cm². The remaining lines size neglected effects, of which the assumed errors in area, current and charge number are the largest for the depth scale.

## Numerical check

```python
"""
Result under test: anodic dissolution of GaAs with z = 6 charges per formula
unit removes a depth d = (Q/A) * v / (z e), about 0.47 micrometre for 1 C/cm2.
Q: charge passed, A: etched area, v = a^3/4: volume per formula unit,
a: cubic lattice constant, e: elementary charge.
The depth probed by capacitance is d + W, with W the depletion width.
Lengths are in cm, except in the atom counts (units of a), the Poisson
integration (Debye lengths) and the density-of-states and tunnelling parts (SI).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, gamma

e = const.e
FARADAY = const.N_A * e

# Rough handbook inputs for GaAs near 300 K
lattice_cm = 5.653e-8
density = 5.32                  # g/cm3
molar_mass = 69.723 + 74.922    # g/mol
rel_permittivity = 12.9
gap_eV = 1.42
mass_ratio = 0.067
expansion = 5.7e-6              # linear, 1/K
breakdown_field = 0.5           # MV/cm, rough


# Charge number from conservation of Ga, As, O, H and charge
def holes_per_formula(reactants, products):
    """First reactant is GaAs, last reactant is the hole."""
    columns = [list(s) for s in reactants]
    columns += [[-x for x in s] for s in products]
    null = sp.Matrix(columns).T.nullspace()
    assert len(null) == 1
    coefficients = null[0] / null[0][0]
    assert all(c > 0 for c in coefficients)
    return int(coefficients[len(reactants) - 1])


GaAs = (1, 1, 0, 0, 0)
water = (0, 0, 1, 2, 0)
hole = (0, 0, 0, 0, 1)
proton = (0, 0, 0, 1, 1)
hydroxide = (0, 0, 1, 1, -1)
Ga_ion = (1, 0, 0, 0, 3)
HAsO2 = (0, 1, 2, 1, 0)
H3AsO4 = (0, 1, 4, 3, 0)
gallate = (1, 0, 4, 4, -1)
arsenite = (0, 1, 2, 0, -1)
z_acid = holes_per_formula([GaAs, water, hole], [Ga_ion, HAsO2, proton])
z_base = holes_per_formula([GaAs, hydroxide, hole],
                           [gallate, arsenite, water])
z_five = holes_per_formula([GaAs, water, hole], [Ga_ion, H3AsO4, proton])
assert z_acid == 6 and z_base == 6 and z_five == 8


# Formula for the removed depth
def removed_depth(charge_density, z=6.0, a=lattice_cm):
    return charge_density * a**3 / 4 / (z * e)


# Explicit atom counts in blocks cut along two surface orientations
def count_block(axes, sides):
    """Ga and As atoms in a block; axes are unit rows, sides in units of a."""
    n = np.arange(-14, 15)
    grid = np.array(np.meshgrid(n, n, n)).reshape(3, -1).T
    gallium = grid[grid.sum(axis=1) % 2 == 0] / 2
    shift = np.array([0.0137, 0.0271, 0.0419])
    counts = []
    for basis in (np.zeros(3), np.full(3, 0.25)):
        local = (gallium + basis + shift) @ axes.T
        inside = np.all((local >= -sides / 2) & (local < sides / 2), axis=1)
        counts.append(int(inside.sum()))
    return counts


axes_111 = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], dtype=float)
axes_111 /= np.linalg.norm(axes_111, axis=1)[:, None]
sides_111 = np.array([6 / np.sqrt(2), 4 * np.sqrt(6) / 2, 3 * np.sqrt(3)])
blocks = {"100": (np.eye(3), np.array([5.0, 5.0, 5.0])),
          "111": (axes_111, sides_111)}
counted_depth = {}
pair_count = {}
for name, (axes, sides) in blocks.items():
    n_ga, n_as = count_block(axes, sides)
    assert n_ga == n_as
    area_block = sides[0] * sides[1] * lattice_cm**2
    charge_per_area = n_ga * z_acid * e / area_block
    counted_depth[name] = sides[2] * lattice_cm / charge_per_area
    pair_count[name] = n_ga
    assert abs(counted_depth[name] / removed_depth(1.0) - 1) < 1e-10

depth = removed_depth(1.0)
depth_density = molar_mass / (6 * FARADAY * density)
# the two inputs are rounded to a few parts in a thousand at worst
assert abs(depth_density / depth - 1) < 3e-3
assert abs(depth * 1e4 - 0.47) < 0.005

# Worked example: n-type layer, rough typical profiling conditions
area = 0.1                      # cm2
current_density = 1e-3          # A/cm2
doping = 1e17                   # cm-3
bending = 2.0                   # V
temperature = 300.0             # K
duration = 1.0 / current_density
rate = removed_depth(current_density)
step = 20e-7
step_charge = step / removed_depth(1.0) * area
step_time = step / rate
thermal_V = const.k * temperature / e
eps = rel_permittivity * const.epsilon_0 * 1e-2      # F/cm
debye = np.sqrt(eps * thermal_V / (e * doping))
width = np.sqrt(2 * eps * (bending - thermal_V) / (e * doping))
capacitance = eps * area / width
peak_field = e * doping * width / eps                # V/cm


# Poisson equation with mobile electrons, integrated from bulk to surface
def surface_slope(u_surface):
    """Slope in thermal voltages per Debye length at bending u_surface."""
    def reached(x, y):
        return y[0] - u_surface
    reached.terminal = True
    solution = solve_ivp(lambda x, y: [y[1], -np.expm1(-y[0])],
                         (0, 100), [1e-5, 1e-5], events=reached,
                         rtol=1e-10, atol=1e-13)
    assert len(solution.y_events[0]) == 1
    return solution.y_events[0][0][1]


u0 = bending / thermal_V
h = 0.5
slope_change = (surface_slope(u0 + h) - surface_slope(u0 - h)) / (2 * h)
width_poisson = debye / slope_change
field_poisson = surface_slope(u0) * thermal_V / debye
# finite-difference error is of order (h/u0)^2
assert abs(width_poisson / width - 1) < 1e-4
assert abs(field_poisson / peak_field - 1) < 1e-5


# Neglected effects; the sizes of the disturbances are assumptions
def percent(new, old):
    return 100 * (new / old - 1)


as5_share = 0.05
parasitic = 0.02
diameter_error = 0.01
unevenness = 0.05
dark_rate = 0.1e-7 / 60         # cm/s
warming = 10.0                  # K
effect_as5 = percent(removed_depth(1, z=6 + (z_five - 6) * as5_share), depth)
effect_parasitic = percent(removed_depth(1 - parasitic), depth)
effect_area = percent(removed_depth(1 / (1 + diameter_error)**2), depth)
spread = removed_depth(unevenness)
dark_depth = dark_rate * duration
hot_lattice = lattice_cm * (1 + expansion * warming)
effect_heat = percent(removed_depth(1, a=hot_lattice), depth)

resistance = 100.0              # ohm
frequency = 3000.0              # Hz
omega = 2 * np.pi * frequency
admittance = 1 / (resistance + 1 / (1j * omega * capacitance))
effect_series = percent(admittance.imag / omega, capacitance)


# Degeneracy: electron pressure relative to the ideal-gas value
def fermi_integral(order, eta):
    value = quad(lambda x: x**order * expit(eta - x), 0, 60, limit=200)[0]
    return value / gamma(order + 1)


mass = mass_ratio * const.m_e
states = 2 * (2 * np.pi * mass * const.k * temperature / const.h**2)**1.5
filling = doping / (states * 1e-6)
eta_bulk = brentq(lambda x: fermi_integral(0.5, x) - filling, -15, 5)
pressure_ratio = fermi_integral(1.5, eta_bulk) / filling
# next term of the expansion in the filling is below 1e-3 here
assert abs(pressure_ratio - (1 + filling / 2**2.5)) < 1e-3
width_degenerate = np.sqrt(2 * eps * (bending - pressure_ratio * thermal_V)
                           / (e * doping))
effect_degenerate = percent(width_degenerate, width)

# Band-to-band tunnelling exponent, two-band decay in a uniform field
gap = gap_eV * e
force = e * peak_field * 100    # N


def decay(energy):
    inside = max(gap**2 / 4 - energy**2, 0.0) / gap
    return np.sqrt(2 * mass * inside) / const.hbar


# angle variable removes the square-root end points
tunnel = 2 * quad(lambda t: decay(gap / 2 * np.sin(t)) * gap / 2
                  * np.cos(t) / force, -np.pi / 2, np.pi / 2)[0]
tunnel_formula = (np.pi * np.sqrt(2 * mass) * gap**1.5
                  / (4 * const.hbar * force))
assert abs(tunnel / tunnel_formula - 1) < 1e-7
assert peak_field * 1e-6 < breakdown_field and tunnel > 20

print(f"charges per GaAs, acid / alkaline: {z_acid} / {z_base}")
print(f"charges per GaAs if As(V) forms: {z_five}")
print(f"lattice constant: {lattice_cm*1e8:.3f} angstrom")
print(f"volume per formula unit: {lattice_cm**3/4*1e24:.2f} angstrom^3")
print(f"elementary charge: {e:.6e} C")
print(f"Faraday constant: {FARADAY:.2f} C/mol")
print(f"formula units removed by 1 C: {1/(6*e):.4e}")
print(f"molar mass: {molar_mass:.3f} g/mol")
print(f"density input: {density:.2f} g/cm3")
print(f"depth per C/cm2, lattice formula: {depth*1e4:.4f} um")
print(f"depth per C/cm2, density route: {depth_density*1e4:.4f} um")
for name in blocks:
    print(f"({name}) block: {pair_count[name]} pairs, "
          f"{counted_depth[name]*1e4:.4f} um per C/cm2")
print(f"depth per C/cm2 if z = 8: {removed_depth(1, z=z_five)*1e4:.4f} um")
print(f"well area: {area:.2f} cm2")
print(f"etching current density: {current_density*1e3:.2f} mA/cm2")
print(f"etching current: {current_density*area*1e3:.2f} mA")
print(f"charge through well for 1 C/cm2: {area:.2f} C")
print(f"time for 1 C/cm2: {duration:.0f} s")
print(f"etch rate: {rate*1e7:.4f} nm/s")
print(f"chosen depth step: {step*1e7:.0f} nm")
print(f"charge for step: {step_charge*1e3:.3f} mC")
print(f"time for step: {step_time:.1f} s")
print(f"doping: {doping:.1e} cm^-3")
print(f"temperature: {temperature:.0f} K")
print(f"thermal voltage: {thermal_V*1e3:.2f} mV")
print(f"relative permittivity: {rel_permittivity:.1f}")
print(f"total band bending: {bending:.1f} V")
print(f"depletion width, formula: {width*1e7:.2f} nm")
print(f"depletion width, Poisson: {width_poisson*1e7:.2f} nm")
print(f"capacitance: {capacitance*1e9:.3f} nF")
print(f"removed depth after 1 C/cm2: {depth*1e7:.1f} nm")
print(f"probed depth after 1 C/cm2: {(depth+width)*1e7:.1f} nm")
print(f"As(V) share {as5_share:.0%}: depth {effect_as5:+.2f} %")
print(f"parasitic current {parasitic:.0%}: depth {effect_parasitic:+.2f} %")
print(f"diameter {diameter_error:+.0%}: depth {effect_area:+.2f} %")
print(f"current uneven by +/-{unevenness:.0%}: +/-{spread*1e7:.1f} nm")
print(f"currentless etch rate, assumed: {dark_rate*60e7:.2f} nm/min")
print(f"currentless etching in that time: {dark_depth*1e7:.2f} nm")
print(f"linear expansion coefficient: {expansion:.1e} 1/K")
print(f"warming by {warming:.0f} K: depth {effect_heat:+.4f} %")
print(f"series resistance: {resistance:.0f} ohm")
print(f"measuring frequency: {frequency/1e3:.1f} kHz")
print(f"series resistance: capacitance {effect_series:+.4f} %")
print(f"Debye length: {debye*1e7:.2f} nm")
print(f"effective mass: {mass_ratio:.3f} electron masses")
print(f"doping / effective density of states: {filling:.3f}")
print(f"electron pressure / ideal value: {pressure_ratio:.4f}")
print(f"degeneracy: depletion width {effect_degenerate:+.4f} %")
print(f"peak field: {peak_field*1e-6:.3f} MV/cm")
print(f"rough breakdown field: {breakdown_field:.1f} MV/cm")
print(f"band gap: {gap_eV:.2f} eV")
print(f"tunnelling exponent, uniform peak field: {tunnel:.1f} (dimensionless)")
print("tests ok")
```

Output:

```
charges per GaAs, acid / alkaline: 6 / 6
charges per GaAs if As(V) forms: 8
lattice constant: 5.653 angstrom
volume per formula unit: 45.16 angstrom^3
elementary charge: 1.602177e-19 C
Faraday constant: 96485.33 C/mol
formula units removed by 1 C: 1.0403e+18
molar mass: 144.645 g/mol
density input: 5.32 g/cm3
depth per C/cm2, lattice formula: 0.4698 um
depth per C/cm2, density route: 0.4697 um
(100) block: 500 pairs, 0.4698 um per C/cm2
(111) block: 432 pairs, 0.4698 um per C/cm2
depth per C/cm2 if z = 8: 0.3524 um
well area: 0.10 cm2
etching current density: 1.00 mA/cm2
etching current: 0.10 mA
charge through well for 1 C/cm2: 0.10 C
time for 1 C/cm2: 1000 s
etch rate: 0.4698 nm/s
chosen depth step: 20 nm
charge for step: 4.257 mC
time for step: 42.6 s
doping: 1.0e+17 cm^-3
temperature: 300 K
thermal voltage: 25.85 mV
relative permittivity: 12.9
total band bending: 2.0 V
depletion width, formula: 167.77 nm
depletion width, Poisson: 167.77 nm
capacitance: 6.808 nF
removed depth after 1 C/cm2: 469.8 nm
probed depth after 1 C/cm2: 637.6 nm
As(V) share 5%: depth -1.64 %
parasitic current 2%: depth -2.00 %
diameter +1%: depth -1.97 %
current uneven by +/-5%: +/-23.5 nm
currentless etch rate, assumed: 0.10 nm/min
currentless etching in that time: 1.67 nm
linear expansion coefficient: 5.7e-06 1/K
warming by 10 K: depth +0.0171 %
series resistance: 100 ohm
measuring frequency: 3.0 kHz
series resistance: capacitance -0.0165 %
Debye length: 13.58 nm
effective mass: 0.067 electron masses
doping / effective density of states: 0.230
electron pressure / ideal value: 1.0404
degeneracy: depletion width -0.0265 %
peak field: 0.235 MV/cm
rough breakdown field: 0.5 MV/cm
band gap: 1.42 eV
tunnelling exponent, uniform peak field: 74.9 (dimensionless)
tests ok
```
